Separating Two Interface Charges in a High-Permittivity Gate Stack

**Question**

A capacitor consists of a metal gate, a high-permittivity layer (thickness t_h, permittivity ε_h), an interlayer (t_i, ε_i) and p-type silicon. A sheet charge Q₁ per unit area lies at the interlayer/silicon interface, and a sheet charge Q₂ at the interface between the two insulators. Both carry their sign. The effective gate-to-silicon work-function difference, divided by the elementary charge q, is φ; it is a voltage and includes any potential step from interface dipoles. Assume laterally uniform layers, no charge inside them, and values of Q₁, Q₂ and φ that do not depend on the thicknesses.

Nine capacitors have HfO₂ on SiO₂, with relative permittivities 20 and 3.9. Their flat-band voltages, in mV, are model data rounded to 1 mV:

t_h = 2, 4, 6 nm
t_i = 1 nm: −424, −402, −380
t_i = 3 nm: −461, −439, −417
t_i = 5 nm: −498, −476, −454

(a) Derive the flat-band voltage V_FB.

(b) Suppose that only the row t_i = 1 nm has been measured. Which combinations of Q₁, Q₂ and φ does it determine? Would more values of t_h help? Would independent knowledge of φ help?

(c) The same row is plotted against equivalent oxide thickness. What is the intercept at zero equivalent thickness?

(d) Use all nine samples to find Q₁, Q₂ and φ. Which choices of thickness make this possible?

(e) Each voltage has an independent random error of standard deviation 5 mV. Find the standard errors of the results.

(f) Find how the results of (d) change if the HfO₂ holds a uniform charge of 10¹⁸ elementary charges per cm³, and, separately, if the interlayer grows by 0.05 nm for each nm of HfO₂ deposited.

(g) Discuss the other assumptions for a real stack.

**Answer (a)**

Let x run from the gate (x = 0) to the silicon surface (x = t_h + t_i). At flat band the silicon is neutral and field-free, so the displacement D vanishes just inside it. Gauss's law says that D rises by Q on crossing a sheet Q in the direction of increasing x. Crossing Q₁ must therefore bring D up to zero:

D_i + Q₁ = 0, so D_i = −Q₁ in the interlayer.

Crossing Q₂ takes D from its value in the high-permittivity layer to D_i:

D_h + Q₂ = D_i, so D_h = −(Q₁ + Q₂).

The field in each layer is thus set by the charge between that layer and the silicon. The potential drop from gate to silicon is the integral of D/ε. In this convention it equals V_FB − φ, because with no charge in the insulators the bands are flat at V_FB = φ. Hence

V_FB − φ = D_h t_h/ε_h + D_i t_i/ε_i

V_FB = φ − Q₁ t_i/ε_i − (Q₁ + Q₂) t_h/ε_h.   (1)

Positive charge makes V_FB more negative, since the gate must carry the compensating negative charge.

For a general charge density ρ(x) the same argument gives D(x) = −∫ρ dx′, taken from x to the silicon. Integrating D/ε over x and exchanging the order of integration gives

V_FB = φ − ∫ ρ(x) s(x) dx, with s(x) = ∫₀ˣ dx′/ε(x′).   (2)

Each charge is weighted by s, the inverse capacitance per unit area between it and the gate. Charge at the gate interface has s = 0 and no effect.

**Answer (b)**

At fixed t_i, equation (1) is a straight line in t_h:

slope = −(Q₁ + Q₂)/ε_h, intercept = φ − Q₁ t_i/ε_i.

Thickening the upper layer moves the gate away from both sheets by the same amount, so the slope contains their sum. The line supplies two numbers for three unknowns. To see what stays free, replace

Q₁ → Q₁ + δ, Q₂ → Q₂ − δ, φ → φ + δ t_i/ε_i.

The sum, and hence the slope, is unchanged. The intercept becomes

φ + δ t_i/ε_i − (Q₁ + δ) t_i/ε_i = φ − Q₁ t_i/ε_i,

which is also unchanged. Every V_FB at this t_i is the same for any δ, so no number of further t_h values can separate the charges. With φ unknown, the sum is the only information about the charges that the row contains.

For the numbers, a slope of 1 mV/nm is a field of 10⁴ V/cm. Multiplied by ε_h/q, it corresponds to 0.1105 × 10¹² cm⁻². The row rises by 44 mV over 4 nm, so the slope is 11.00 mV/nm and

(Q₁ + Q₂)/q = −11.00 × 0.1105 × 10¹² cm⁻² = −1.22 × 10¹² cm⁻².

The intercept is −424 − 2 × 11.00 = −446 mV.

If φ is known independently, the intercept does give Q₁:

Q₁ = ε_i (φ − intercept)/t_i.

An error Δφ then produces an error ε_i Δφ/t_i in Q₁. For the interlayer, 1 mV/nm corresponds to 0.0216 × 10¹² cm⁻². With Δφ = 50 mV and t_i = 1 nm the error is 50 × 0.0216 × 10¹² = 1.08 × 10¹² cm⁻², nearly as large as the sum itself. The separation is possible in principle, but a thin interlayer makes it demand a very accurate φ.

**Answer (c)**

The equivalent oxide thickness is T = t_i + (ε_i/ε_h) t_h, so t_h/ε_h = (T − t_i)/ε_i. Substitution in (1) gives

V_FB = φ − Q₁ t_i/ε_i − (Q₁ + Q₂)(T − t_i)/ε_i.

The two terms in Q₁ t_i cancel, leaving

V_FB = φ + Q₂ t_i/ε_i − (Q₁ + Q₂) T/ε_i.

The intercept at T = 0 is φ + Q₂ t_i/ε_i, which differs from φ unless Q₂ or t_i vanishes. At fixed t_i the line physically ends at T = t_i, and the extrapolation continues it through an interlayer that is still there. For the tabulated row, T = 0 corresponds to t_h = −(20/3.9) × 1 nm = −5.13 nm, so the intercept is −446 − 5.13 × 11.00 = −502 mV; the unrounded model data give −0.501 V. Its distance from φ can be stated once Q₂ is known.

**Answer (d)**

At fixed t_h, equation (1) gives

∂V_FB/∂t_i = −Q₁/ε_i.

Thickening the interlayer moves Q₁ away from the gate and leaves the distance from the gate to Q₂ unchanged, so this slope contains Q₁ alone. On a full grid with three equally spaced values of each thickness, the least-squares slope is obtained by averaging over the other thickness and using the end points.

Averages over t_h for t_i = 1, 3, 5 nm: −402, −439, −476 mV.

slope against t_i = (−476 + 402)/4 = −18.50 mV/nm

Q₁/q = +18.50 × 0.0216 × 10¹² = 0.40 × 10¹² cm⁻² (0.064 µC/cm²).

Averages over t_i for t_h = 2, 4, 6 nm: −461, −439, −417 mV.

slope against t_h = (−417 + 461)/4 = 11.00 mV/nm

(Q₁ + Q₂)/q = −1.22 × 10¹² cm⁻² (−0.195 µC/cm²).

Subtraction gives

Q₂/q = (−1.216 − 0.399) × 10¹² = −1.615 × 10¹² cm⁻² (−0.259 µC/cm²).

The fitted plane passes through the overall mean, −439 mV at t_i = 3 nm and t_h = 4 nm. Extrapolating both thicknesses to zero gives

φ = −439 + 3 × 18.50 − 4 × 11.00 = −427.5 mV.

The data were made from Q₁/q = 0.400, Q₂/q = −1.600 (in 10¹² cm⁻²) and φ = −426.7 mV. They came from a numerical solution of the nonlinear Poisson equation for the stack and silicon, in which the gate voltage was varied until the silicon surface potential was zero. Before rounding, all nine voltages agree with (1) within 10⁻⁷ V. The small differences between extracted and input values come from rounding to 1 mV. With the input Q₂, the intercept in (c) lies 74 mV below φ.

The ambiguity in (b) can now be made concrete. The set Q₁ = 0, Q₂/q = −1.200 × 10¹² cm⁻², φ = −0.4452 V reproduces the row t_i = 1 nm, but at t_i = 5 nm it predicts voltages 74 mV higher than the true set does.

Equation (1) describes a plane over the (t_i, t_h) plane. Three samples suffice if their thickness pairs do not lie on one straight line. If t_i and t_h are changed together in proportion, the pairs do lie on one line and the separation fails, although both thicknesses have been varied. In the limit t_i → 0 the two sheets merge, and their sum is all that has a meaning.

**Answer (e)**

Write u = t_i − 3 nm and w = t_h − 4 nm. On the full grid Σu = Σw = Σuw = 0, so the least-squares slopes decouple:

b_i = Σ uV/Σu², b_h = Σ wV/Σw².

For independent errors of standard deviation σ, the variance of b_i is σ²Σu²/(Σu²)² = σ²/Σu², and similarly for b_h. Their covariance is proportional to Σuw and vanishes. Each of the outer thicknesses occurs three times, so

Σu² = Σw² = 3 × (4 + 0 + 4) = 24 nm².

Each slope has standard error 5/√24 = 1.02 mV/nm. In units of 10¹² cm⁻²:

σ(Q₁/q) = 1.02 × 0.0216 = 0.022

σ((Q₁ + Q₂)/q) = 1.02 × 0.1105 = 0.113

σ(Q₂/q) = √(0.022² + 0.113²) = 0.115.

The charge Q₁ is better determined because the same slope error is multiplied by the smaller permittivity. The overall mean is also uncorrelated with both slopes, so

σ(φ) = 5 √(1/9 + 3²/24 + 4²/24) = 5.4 mV.

**Answer (f)**

*Charge in the HfO₂.* For a uniform density ρ, equation (2) with s = x/ε_h adds

−(ρ/ε_h) ∫₀^{t_h} x dx = −ρ t_h²/(2ε_h).

This does not depend on t_i, so the extracted Q₁ is unaffected. The straight-line slope of t_h² over 2, 4, 6 nm is (36 − 4)/4 = 8 nm, twice the mean thickness. The extra slope is therefore −ρ × (4 nm)/ε_h, and the apparent sum changes by

ρ × 4 nm = 10¹⁸ × 4 × 10⁻⁷ = 0.40 × 10¹² cm⁻² (in units of q).

The whole shift goes into the apparent Q₂, a quarter of its true magnitude. The fitted line for t_h² passes through its mean, 56/3 nm², at t_h = 4 nm, so its intercept at t_h = 0 is 56/3 − 4 × 8 = −40/3 nm². Multiplied by −ρ/(2ε_h), this raises the extracted φ by ρ × (20/3 nm²)/ε_h = 6 mV. The curvature that would reveal it is small. Since t_h² has second difference 2 × (2 nm)², the second difference of V_FB is −ρ(2 nm)²/ε_h = −3.6 mV. The random error of a second difference is 5√(1 + 4 + 1) = 12 mV for one row, or 7 mV after averaging three rows. The bulk charge would be hidden by the scatter while shifting the sum by more than three standard errors. A wider range of t_h, or a smaller random error, is needed to exclude it.

*Growth of the interlayer.* If the true interlayer thickness is t_i + g(t_h − 2 nm), while t_i is used in the analysis, equation (1) gains a slope −gQ₁/ε_i against t_h. The apparent sum changes by

g Q₁ ε_h/ε_i = 0.05 × 0.40 × (20/3.9) = 0.10 × 10¹² cm⁻² (in units of q).

Q₁ again stays correct, so Q₂ takes the whole shift. The constant part of the added term, +gQ₁ × (2 nm)/ε_i, raises the extracted φ by 1.9 mV. This part arises because t_i is taken here as the thickness under the 2 nm layer. If t_i is the thickness before deposition, the true value is t_i + g t_h, the shift of the sum is the same, and φ is unchanged. A total growth of just 0.2 nm over the series thus shifts the sum by about one standard error. The remedy is to measure t_i on every sample.

**Answer (g)**

*Charge in the interlayer.* A uniform density ρ_i there has s = t_h/ε_h + (x − t_h)/ε_i, and (2) adds −ρ_i[t_i t_h/ε_h + t_i²/(2ε_i)]. The product term makes the slope against t_h depend on t_i. In the present data all three rows rise by 44 mV, so the lines are parallel to within the rounding. With 5 mV scatter this check is weak. A density of 10¹⁸ cm⁻³ makes the rise differ by 14.5 mV between the outer rows, against a random error of 10 mV, and gives a second difference in t_i of −ρ_i(2 nm)²/ε_i = −19 mV, against 7 mV. It shifts the apparent Q₁/q by 0.38 × 10¹² cm⁻², the sum by 0.30 × 10¹² cm⁻² and φ by 26 mV. One tenth of this density is invisible in the scatter and still moves Q₁ by 1.7 standard errors.

*Dipoles.* Sheets +P and −P a distance d apart, with −P nearer the silicon and interlayer material between them, add Pd/ε_i to V_FB at every thickness. For P/q = 5 × 10¹² cm⁻² and d = 0.2 nm this is 46 mV. It enters φ, and the charges are unaffected. The extracted φ therefore cannot be split into a metal work function and a dipole by this method.

*Reading flat band.* If V_FB is read when the silicon surface potential is ψ instead of zero, the silicon holds a charge Q_s(ψ). This charge lies behind Q₁ as seen from the gate and adds to D in both layers as Q₁ does. The voltage read is

V = φ + ψ − (Q₁ + Q_s) t_i/ε_i − (Q₁ + Q_s + Q₂) t_h/ε_h.

If ψ is the same in all samples, the error appears as extra Q₁ and as a shift of φ by ψ, and leaves Q₂ alone. An error in the insulator capacitance used for the reading makes ψ differ between samples, and this simple rule then no longer holds. At the doping of the example, 10¹⁷ cm⁻³, an assumed doping 20 % too high makes the expected flat-band capacitance too large. The reading is then taken in slight accumulation, at ψ = −6.9 mV, and Q₁/q comes out too high by 0.036 × 10¹² cm⁻². These figures treat the silicon classically. Quantum mechanics pushes the holes away from the interface. For a single parabolic band and a hard wall, with hole masses from 1.1 down to 0.2 electron masses, the setback is 1.0 to 2.4 nm and the flat-band capacitance of the silicon falls by 5 to 11 %; if this is ignored, Q₁/q comes out too high by 0.02 to 0.06 × 10¹² cm⁻² and φ too low by 7 to 17 mV. Interface traps also count as part of Q₁. With 10¹¹ traps per cm² and eV, neutral when the Fermi level is at midgap, and a Fermi level 0.417 eV below midgap, they contribute 0.042 × 10¹² cm⁻² of static charge. If they follow the measuring signal, their capacitance also moves the reading and changes the apparent Q₁/q by a further −0.008 × 10¹² cm⁻².

*Comparison with a real stack.* The permittivities, the near-midgap gate work function of 4.60 eV and the charge densities are rough values for HfO₂ on SiO₂ with a metal gate. An interlayer of about 1 nm belongs to scaled transistors; those of 3 and 5 nm are far thicker and serve here as test structures. Real processing can break the assumption that φ and the charges are the same in every sample. A drift of φ by 10 mV across the t_h series shifts the sum by 0.28 × 10¹² cm⁻² in magnitude, more than twice its standard error. A 10 % error in ε_h shifts it by 0.12 × 10¹² cm⁻² through the conversion from slope to charge. If the same ε_h is also used for the expected flat-band capacitance, the voltages read change as well, and in this example the net shift is about 0.04 × 10¹² cm⁻². One sample measured 10 K warmer than the rest has its φ raised by 6 mV in this model with a fixed band gap, comparable with the assumed scatter.

*Field and leakage.* At flat band the fields are 0.11 MV/cm in the HfO₂ and −0.19 MV/cm in the SiO₂. Sweeping the thinnest stack 0.5 V past flat band keeps the SiO₂ field below 3.8 MV/cm, against a breakdown field of roughly 10 MV/cm. A rough estimate of direct tunnelling at flat band gives 4 × 10⁻⁹ A/cm², whose voltage drop across a 100 Ω series resistance is negligible for a capacitor of 10⁻⁴ cm². Leakage through defects is not included and may be much larger. The tunnelling estimate is dominated by holes and keeps only the exponential decay, with barriers of 4.5 eV (SiO₂) and 3.3 eV (HfO₂) and effective masses of 0.4 and 0.2 electron masses. Matching the wave functions at the interfaces lowers it by a factor of about 2 to 5, depending on the kinetic energy assumed for the states in the metal. Masses of 0.3 to 0.58 with barriers of 4.4 to 4.8 eV in SiO₂, and masses of 0.1 to 0.6 with barriers of 2.5 to 3.4 eV in HfO₂, move the estimate between about 5 × 10⁻¹⁶ and 2 × 10⁻⁵ A/cm². A drop of 1 mV would need 0.1 A/cm², so the one firm conclusion is that direct tunnelling causes a negligible voltage drop.

Computed results

```
relative permittivity: high-k 20.0, interlayer 3.9, Si 11.7
acceptor doping 1.0e+17 cm^-3, temperature 300 K
gate work function 4.60 eV, Si affinity 4.05, gap 1.12 eV
Fermi potential 0.4167 V, input phi -0.4267 V
input n1 0.400, n2 -1.600, sum -1.200 (1e12 cm^-2)
flat-band data in mV, columns t_h = [2. 4. 6.] nm
  t_i = 1 nm:    -424    -402    -380
  t_i = 3 nm:    -461    -439    -417
  t_i = 5 nm:    -498    -476    -454
t_i = 1 nm row: slope 11.00 mV/nm, intercept -446.0 mV
  sum of charges from this row -1.216 (1e12 cm^-2)
alternative set: n1 0.000, n2 -1.200 (1e12 cm^-2)
  alternative phi -0.4452 V
  largest difference at t_i = 1 nm 0.0000 mV
  difference at t_i = 5 nm 74.2 mV
n1 error if phi is known to 50 mV, t_i = 1 nm: 1.08 (1e12 cm^-2)
EOT plot, t_i = 1 nm: intercept at zero EOT -0.5009 V
means over t_h for each t_i (mV): [-402. -439. -476.]
means over t_i for each t_h (mV): [-461. -439. -417.]
slope against t_i -18.50 mV/nm, against t_h 11.00 mV/nm
conversion: 1 mV/nm is 0.0216 (t_i), 0.1105 (t_h) 1e12 cm^-2
extracted n1  0.399 +- 0.022 (1e12 cm^-2) = 0.0639 uC/cm2
extracted sum -1.216 +- 0.113 (1e12 cm^-2) = -0.1948 uC/cm2
extracted n2  -1.615 +- 0.115 (1e12 cm^-2) = -0.2587 uC/cm2
extracted phi -0.4275 +- 0.0054 V (scatter 5 mV per sample)
flat-band field: high-k 0.109, interlayer -0.186 MV/cm
Neglected effects (charge shifts in 1e12 cm^-2)
bulk high-k charge 1e+18 cm^-3: sum 0.400, n1 0.000
  its second difference over t_h = 2, 4, 6 nm: -3.62 mV
regrowth 0.05 nm per nm: sum 0.103, n1 0.000
dipole 5e+12 cm^-2 over 0.2 nm: phi 46.4 mV, charges unchanged
doping read 20 % high: n1 0.036, sum 0.036, phi -6.9 mV
interface traps 1e+11 cm^-2 eV^-1: n1 0.042
high-k permittivity 10 % wrong: sum 0.120
phi drift of 10 mV over the t_h range: sum 0.276
sample 10 K warmer: phi 6.1 mV; degeneracy 0.032 mV
thinnest stack EOT 1.39 nm; interlayer field bound 0.5 V past flat band 3.8 MV/cm
direct tunnelling at flat band: holes 3.8e-09, electrons 2.1e-13 A/cm2
  series voltage drop (1e-4 cm^2, 100 ohm) 3.8e-11 V
```
